# Time-resolved ARPES from the lesser Green function and its resolution limit

## 1. Premises and conventions

- **Solid.** The Hamiltonian $H_s(t)$ contains the electrons of the solid and the pump field. It is even in the fermion operators. The operator $c_k$ removes an electron from the normalised orbital $k$ that the probe addresses, so $\{c_k,c_k^\dagger\}=1$.
- **Photoelectron.** The state $p$ has operator $f_p$ and energy $E_p$, measured from the vacuum level of the sample. A photoelectron interacts neither with the solid it leaves behind nor with the pump (sudden approximation). No photoelectron is present before the probe.
- **Probe.** A classical pulse of carrier frequency $\Omega$ is centred at $t_0$. Its dimensionless envelope $s(t)$ may be complex. The resonant part of the coupling is kept:

$$V(t)=M\,s(t-t_0)\,e^{-i\Omega t}f_p^\dagger c_k+\text{h.c.}$$

- **Matrix element.** $M$ is an energy and is constant over the detected range of $E_p$.
- **Order.** The photoemission probability is computed to second order in $M$.
- **Detector.** It counts electrons in $p$ after the pulse and adds no broadening.

The lesser Green function is defined without a factor $1/\hbar$:

$$G^<_k(t,t')=i\langle c_k^\dagger(t')\,c_k(t)\rangle .$$

The operators evolve with $H_s$, pump included, and the average is over the state before the pump. Fourier transforms use $\tilde s(\nu)=\int dt\,s(t)e^{i\nu t}$. Integrals without limits run over the whole real line.

## 2. The probability to second order

**Step 1: interaction picture.** $H_s$ is even in the fermion operators of the solid, so it commutes with $f_p$. Hence $f_p^\dagger(t)=f_p^\dagger e^{iE_pt/\hbar}$, up to a constant phase absorbed in $M$. Define

$$\hbar\omega=E_p-\hbar\Omega ,$$

the energy of the removed electron relative to the vacuum level. The coupling becomes

$$V_I(t)=M\,s(t-t_0)\,e^{i\omega t}f_p^\dagger c_k(t)+\text{h.c.}$$

**Step 2: first-order state.** Let $|\psi\rangle$ be the initial state. The conjugate term contains $f_p$, and $f_p|\psi\rangle=0$. After the pulse,

$$|\psi_1\rangle=-\frac{iM}{\hbar}\int dt\,s(t-t_0)e^{i\omega t}f_p^\dagger c_k(t)|\psi\rangle .$$

**Step 3: counting.** The detector measures $N_p=f_p^\dagger f_p$. Since $N_p|\psi\rangle=0$, cross terms between the zeroth- and second-order states vanish, and $P=\langle\psi_1|N_p|\psi_1\rangle$. On a state without photoelectrons, $f_pN_pf_p^\dagger$ acts as 1. Therefore

$$P=\frac{|M|^2}{\hbar^2}\iint dt\,dt'\,s(t-t_0)s^*(t'-t_0)e^{i\omega(t-t')}\langle c_k^\dagger(t')c_k(t)\rangle .$$

For a mixed initial state, average this expression over its ensemble.

**Step 4: Green function.** Insert $\langle c_k^\dagger(t')c_k(t)\rangle=-iG_k^<(t,t')$ and write $P=|M|^2I/\hbar^2$:

$$\boxed{I(k,\omega,t_0)=-i\iint dt\,dt'\,s(t-t_0)s^*(t'-t_0)\,e^{i\omega(t-t')}\,G^<_k(t,t')}$$

For a real envelope the star can be dropped. $I$ is non-negative, because $P$ is the squared norm of $N_p|\psi_1\rangle$.

## 3. Equilibrium: the energy kernel

Let there be no pump. $H_s$ is then static and is taken to conserve the electron number. Its eigenstates $|m\rangle$ have energies $E_m$, particle numbers $N_m$ and grand-canonical weights

$$w_m=e^{-(E_m-\mu N_m)/k_BT}/Z .$$

**Step 1: spectral form.** Insert a complete set of states $|n\rangle$ between the two operators:

$$\langle c_k^\dagger(t')c_k(t)\rangle=\sum_{mn}w_m|\langle n|c_k|m\rangle|^2e^{-i(E_m-E_n)(t-t')/\hbar}.$$

This equals $\int d\omega'A^<(\omega')e^{-i\omega'(t-t')}$ with

$$A^<(\omega')=\sum_{mn}w_m|\langle n|c_k|m\rangle|^2\,\delta\!\left(\omega'-\frac{E_m-E_n}{\hbar}\right).$$

**Step 2: occupation factor.** The opposite ordering, $\langle c_k(t)c_k^\dagger(t')\rangle$, gives $A^>$, the same sum with $w_n$ in place of $w_m$. Since $N_m=N_n+1$, each term obeys

$$w_n/w_m=e^{(\hbar\omega'-\mu)/k_BT}.$$

Let $A=A^<+A^>$. Then

$$A^<=A f,\qquad f(\omega')=\frac{1}{e^{(\hbar\omega'-\mu)/k_BT}+1}.$$

The anticommutator at equal times gives $\int A\,d\omega'=1$.

**Step 3: pulse integrals.** The two time integrals factorise into $\tilde s(\omega-\omega')$ and its conjugate. Their phases in $t_0$ cancel:

$$\boxed{I(k,\omega)=\int d\omega'\,A(k,\omega')f(\omega')\,|\tilde s(\omega-\omega')|^2}$$

The equilibrium spectrum is $Af$ convolved with the power spectrum of the envelope.

## 4. Energy-integrated signal: the time kernel

Return to a general pumped state. Integrate $I$ formally over all $\omega$ and use $\int d\omega\,e^{i\omega(t-t')}=2\pi\delta(t-t')$:

$$\int d\omega\,I(k,\omega,t_0)=2\pi\int dt\,|s(t-t_0)|^2\,n_k(t),\qquad n_k(t)=\langle c_k^\dagger(t)c_k(t)\rangle .$$

The occupation is blurred by the pulse intensity $|s|^2$. One function $s$ thus fixes both kernels: $|s|^2$ in time and $|\tilde s|^2$ in frequency.

Let $\delta t$ and $\delta\omega$ be the standard deviations of these two kernels after normalisation. If both are finite, the Fourier uncertainty theorem gives

$$\delta t\,\hbar\delta\omega\ge\hbar/2 .$$

This holds for every envelope shape with finite deviations. A statement in full widths at half maximum (FWHM) needs the shape.

## 5. Gaussian probe

**Step 1: envelope.** Take a Gaussian with real chirp parameter $b$:

$$s(t)=\exp\!\left[-\frac{(1+ib)t^2}{2\sigma^2}\right],\qquad |s(t)|^2=e^{-t^2/\sigma^2}.$$

The intensity falls to one half at $t=\pm\sigma\sqrt{\ln2}$. Its FWHM is $\Delta t=2\sigma\sqrt{\ln 2}$, independent of $b$.

**Step 2: spectrum.** For $\mathrm{Re}\,a>0$, completing the square gives

$$\int dt\,e^{-at^2/2+i\nu t}=\sqrt{2\pi/a}\;e^{-\nu^2/2a}.$$

Here $a=(1+ib)/\sigma^2$, so $|a|=\sqrt{1+b^2}/\sigma^2$ and $\mathrm{Re}(1/a)=\sigma^2/(1+b^2)$. Hence

$$|\tilde s(\nu)|^2=\frac{2\pi\sigma^2}{\sqrt{1+b^2}}\exp\!\left[-\frac{\sigma^2\nu^2}{1+b^2}\right].$$

The FWHM in energy is $\Delta E=2\hbar\sqrt{\ln2}\,\sqrt{1+b^2}/\sigma$.

**Step 3: product.** The parameter $\sigma$ cancels:

$$\boxed{\Delta E\,\Delta t=4\ln2\,\hbar\sqrt{1+b^2}\;\ge\;4\ln 2\,\hbar}$$

The bound is 1.82 eV fs, with equality for $b=0$. It refers to the FWHM of the probe intensity in time and of the equilibrium kernel in energy.

**The shape matters.** For $s(t)=1/\cosh(t/a_0)$ the transform is $\tilde s(\nu)=\pi a_0/\cosh(\pi a_0\nu/2)$. The two FWHM are $2a_0\,\mathrm{arcosh}\sqrt2$ in time and $4\,\mathrm{arcosh}\sqrt2/(\pi a_0)$ in frequency. Their product is

$$\frac{8}{\pi}\left(\mathrm{arcosh}\sqrt2\right)^2 ,$$

or 1.98, below the Gaussian value $4\ln2$, or 2.77. The FWHM bound is therefore a property of the Gaussian family, whereas the bound on standard deviations covers both shapes.

## 6. The resolution cell in time and energy

The two kernels can be seen together in a pumped state. Set $t=T+r/2$ and $t'=T-r/2$, and define the Wigner transform

$$N_k(T,\omega')=\frac{1}{2\pi}\int dr\,e^{i\omega'r}\,(-i)G_k^<(T+r/2,\,T-r/2).$$

Its inverse is $-iG_k^<=\int d\omega'N_k(T,\omega')e^{-i\omega'r}$.

**Step 1: envelopes.** For $b=0$ and $t_0=0$, use $t^2+t'^2=2T^2+r^2/2$:

$$s(t)s(t')=\exp\!\left[-\frac{T^2}{\sigma^2}-\frac{r^2}{4\sigma^2}\right].$$

**Step 2: the $r$ integral.**

$$\int dr\,e^{i(\omega-\omega')r-r^2/4\sigma^2}=2\sqrt\pi\,\sigma\,e^{-\sigma^2(\omega-\omega')^2}.$$

**Step 3: result.** The Jacobian of $(t,t')\to(T,r)$ is 1. Restoring $t_0$,

$$I(k,\omega,t_0)=2\sqrt\pi\,\sigma\iint dT\,d\omega'\,N_k(T,\omega')\,e^{-(T-t_0)^2/\sigma^2}\,e^{-\sigma^2(\omega-\omega')^2}.$$

The signal is $N_k$ averaged over a Gaussian cell. The FWHM of the cell are $\Delta t$ in time and $\Delta E$ in energy, with $\Delta E\,\Delta t=4\ln2\,\hbar$.

**With chirp.** Since $t^2-t'^2=2Tr$, the envelope product gains the phase $e^{-ibTr/\sigma^2}$. The frequency factor becomes

$$\exp\!\left[-\sigma^2\left(\omega-\omega'-\frac{b(T-t_0)}{\sigma^2}\right)^2\right].$$

The cell is tilted. For an $N_k$ independent of $T$, integration over $T$ restores the broadened kernel of Section 5.

## 7. Two levels: what the limit trades

Let the addressed orbital be an equal mixture of two sharp levels, $c_k=(c_1+c_2)/\sqrt2$, with energies $\varepsilon_1,\varepsilon_2$ and splitting $D=|\varepsilon_1-\varepsilon_2|$. The electrons do not interact, and the probe is an unchirped Gaussian.

**Case A: both levels filled, equilibrium.** Here $Af=\tfrac12\sum_j\delta(\omega'-\varepsilon_j/\hbar)$. The spectrum is a sum of two equal Gaussians:

$$I(\omega)=\pi\sigma^2\sum_{j}e^{-\sigma^2(\omega-\varepsilon_j/\hbar)^2}.$$

Define

$$C=e^{-\sigma^2D^2/4\hbar^2}=2^{-(D/\Delta E)^2}.$$

The second form follows from $\sigma=2\hbar\sqrt{\ln2}/\Delta E$. At the midpoint the sum of exponentials is $2C$; at either level it is $1+C^4$. The ratio of these intensities is

$$v=\frac{2C}{1+C^4}.$$

With $x$ the distance from one line centre,

$$\frac{d^2}{dx^2}e^{-\sigma^2x^2}=(4\sigma^4x^2-2\sigma^2)e^{-\sigma^2x^2}.$$

At $x=D/2\hbar$ this is positive if $\sigma D/\hbar>\sqrt2$. The first derivatives of the two lines cancel there by symmetry. A minimum thus separates the lines if

$$\Delta t>\frac{2\sqrt{2\ln2}\,\hbar}{D}.$$

**Case B: one electron in a coherent superposition.** The pump has prepared $(c_1^\dagger+c_2^\dagger)|0\rangle/\sqrt2$, with the phase origin at $t=0$. The state evolves freely throughout the probe. Then $-iG^<=\varphi(t)\varphi^*(t')$ with

$$\varphi(t)=\tfrac12\left(e^{-i\varepsilon_1t/\hbar}+e^{-i\varepsilon_2t/\hbar}\right),\qquad n_k(t)=\tfrac12\left[1+\cos(Dt/\hbar)\right].$$

Convolution of $n_k$ with the normalised intensity $e^{-t^2/\sigma^2}/(\sigma\sqrt\pi)$ gives

$$\bar n_k(t_0)=\tfrac12\left[1+C\cos(Dt_0/\hbar)\right].$$

The same $C$ appears in both cases. A longer pulse lowers $C$: the midpoint intensity relative to an isolated line's peak, $2C$, falls, and so does the contrast of the energy-integrated beat.

## 8. Illustration: a 6 eV probe of 100 fs on a model channel

The system is a model two-dimensional semiconductor channel probed in normal emission. Its parameters are assumed: work function $\Phi=$ 4.5 eV, upper level $B=$ 60 meV below the chemical potential, and second level $D=$ 25 meV lower. Both levels are filled, at zero temperature. The probe is an unchirped Gaussian with photon energy 6 eV and intensity FWHM 100 fs.

**Kinetic energies.** The chemical potential lies at $-\Phi$ relative to the vacuum level. From $E_p=\hbar\Omega+\hbar\omega$, the lines are centred at

- $\hbar\Omega-\Phi-B=$ 1.440 eV,
- $\hbar\Omega-\Phi-B-D=$ 1.415 eV.

**Energy resolution.**

$$\Delta E=\frac{4\ln2\,\hbar}{\Delta t},$$

which is 18.2 meV. The photon energy places the lines but does not enter this width.

**Separation of the lines.** A minimum between them requires a pulse longer than 62.0 fs. The 100 fs pulse satisfies this condition. It gives $C=$ 0.272, and the midpoint intensity is $v=$ 0.542 of that at either level.

**Beat of the same pair.** Now let the pair be empty in equilibrium and hold one pumped electron, as in Case B. The beat period is $2\pi\hbar/D=$ 165 fs, and the energy-integrated contrast is $C=$ 0.272.

**Half the duration.** For 50 fs the same formulas give:

| Intensity FWHM (fs) | $\Delta E$ (meV) | Beat contrast $C$ | Minimum between lines |
|---|---|---|---|
| 100 | 18.2 | 0.272 | yes |
| 50 | 36.5 | 0.722 | no |

In this model the shorter pulse strengthens the beat and merges the two lines; the longer pulse separates the lines and weakens the beat.